# Adatom capture by moving, perfectly absorbing steps on a vicinal surface

A crystal surface descends towards $+X$ through a train of straight, parallel steps separated by terraces of equal width $L$. Atoms land at a uniform rate $F$ per unit area and per unit time, and diffuse as adatoms with diffusion constant $D$. They attach to the steps, which therefore advance towards $+X$, all at the same constant speed $V>0$.

Consider one terrace. Its ascending edge, on the left, is the step that leads up to the next higher terrace; as it advances it covers the terrace. Its descending edge, on the right, leads down and moves away. Both edges absorb perfectly: the adatom density $n$ (number per area) vanishes there. Desorption, island nucleation and interactions between adatoms are left out. Everything is uniform along the steps, so captured fluxes are counted per unit step length.

The algebra contains no $\hbar$, charge or mass and holds in any consistent units, atomic units included. Numbers are given in nm, eV, K and s.

## (a) What equation does a steady density obey?

*Write the diffusion equation in the frame of the steps and identify the flux in that frame.*

**Solution.** In the laboratory the density $\rho(X,t)$ obeys

$$\frac{\partial \rho}{\partial t}=D\frac{\partial^2\rho}{\partial X^2}+F .$$

The edges move, so a non-zero density cannot be steady here. Let $x=X-Vt$, with the ascending edge at $x=0$ and the descending edge at $x=L$, and write $\rho(X,t)=n(x,t)$. At fixed $X$, $x$ changes at the rate $-V$, so the chain rule gives

$$\left.\frac{\partial\rho}{\partial t}\right|_X=\frac{\partial n}{\partial t}-V\frac{\partial n}{\partial x},\qquad \frac{\partial^2\rho}{\partial X^2}=\frac{\partial^2 n}{\partial x^2}.$$

Hence $\partial_t n=Dn''+Vn'+F$, where primes denote $x$-derivatives. A steady state satisfies

$$Dn''+Vn'+F=0,\qquad n(0)=n(L)=0. \tag{1}$$

Comparison with the conservation law $\partial_t n=-J'+F$ identifies the flux towards $+x$:

$$J=-Dn'-Vn. \tag{2}$$

The second term says that an adatom at rest on the crystal moves towards the ascending edge at speed $V$ as seen from the steps. No force acts on it. Setting $V=0$ in (1) is the usual quasi-static approximation.

## (b) What is the density profile?

*Solve (1), and find how the profile departs from its quasi-static form when the steps are slow.*

**Solution.** Equation (1) is of first order in $n'$. Dividing by $D$ and multiplying by $e^{Vx/D}$ gives

$$\left(n'e^{Vx/D}\right)'=-\frac FD e^{Vx/D}
\quad\Rightarrow\quad n'=-\frac FV+Ce^{-Vx/D}, \tag{3}$$

with a constant $C$. Integrating from $x=0$, where $n=0$,

$$n=-\frac{Fx}{V}+\frac{CD}{V}\left(1-e^{-Vx/D}\right).$$

Define $P=VL/D$. The condition $n(L)=0$ requires

$$C=\frac{FL}{D(1-e^{-P})}, \tag{4}$$

and therefore

$$n(x)=\frac FV\left[L\,\frac{1-e^{-Vx/D}}{1-e^{-P}}-x\right]. \tag{5}$$

This is a linear term plus a constant and an exponential. Since $n''=-(CV/D)e^{-Vx/D}<0$, the curve is concave; as it vanishes at both ends, it is positive between them.

For slow steps put $u=x/L$ and expand in $P$:

$$\frac{1-e^{-Pu}}{1-e^{-P}}
=u\,\frac{1-\frac{Pu}{2}+\frac{P^2u^2}{6}-\dots}{1-\frac P2+\frac{P^2}{6}-\dots}.$$

The reciprocal of the denominator is $1+P/2+P^2/12+\dots$, because $P^2/4-P^2/6=P^2/12$. The product is

$$u\left[1+\frac P2(1-u)+\frac{P^2}{12}(1-3u+2u^2)+\dots\right],$$

where $1-3u+2u^2=(1-u)(1-2u)$. Subtracting $u$ and using $FL/V=FL^2/(DP)$,

$$n=\frac{FL^2}{2D}\,u(1-u)\left[1+\frac P6(1-2u)+O(P^2)\right]. \tag{6}$$

The leading term is the symmetric quasi-static parabola. The first correction raises the density in the left half and lowers it in the right half.

## (c) How many atoms does each edge capture?

*Find the share of the landing atoms taken by the ascending edge, with its limits for slow and fast steps.*

**Solution.** The ascending edge receives the flux arriving towards $-x$, which is $-J(0)$; the descending edge receives $J(L)$. Because $n=0$ at both edges, the term $Vn$ in (2) vanishes there. Step motion thus acts through the slopes of the profile. From (3) and (4),

$$R_a=Dn'(0)=DC-\frac{FD}{V}=FL\left[\frac1{1-e^{-P}}-\frac1P\right],$$

$$R_d=-Dn'(L)=\frac{FD}{V}-DCe^{-P}=FL\left[\frac1P-\frac{e^{-P}}{1-e^{-P}}\right].$$

Their sum is $FL$, the number landing on the terrace per unit time and step length. The ascending share $f=R_a/(FL)$ is

$$f=\frac1{1-e^{-P}}-\frac1P=\frac12\left[1+\coth\frac P2-\frac2P\right]. \tag{7}$$

The second form follows from

$$\frac1{1-e^{-P}}=\frac{e^{P/2}}{2\sinh(P/2)}=\frac{\cosh(P/2)+\sinh(P/2)}{2\sinh(P/2)}.$$

For $y>0$, $\tanh y<y$, hence $\coth y>1/y$. With $y=P/2$ this shows $f>\tfrac12$ for every $V>0$: the edges capture unequally although neither has a barrier.

*Slow steps.* Dividing the series of $\cosh y$ by that of $\sinh y$,

$$\coth y=\frac1y\left(1+\frac{y^2}2+\frac{y^4}{24}\right)\left(1-\frac{y^2}6+\frac{7y^4}{360}\right)+\dots
=\frac1y+\frac y3-\frac{y^3}{45}+\dots,$$

so that

$$f=\frac12+\frac P{12}-\frac{P^3}{720}+\dots \tag{8}$$

*Fast steps.* For $P\gg1$ the exponential in (7) is negligible and $f\simeq1-1/P$. The descending edge then receives $FD/V$, the number landing in a strip of width $D/V$. This is a limit of equation (1); part (e) shows why it lies outside the dilute model.

The drift term and the capture rule can be tested without using either. Take a lattice at rest with 400 site spacings per terrace and symmetric hopping. Let both edges jump one site at regular intervals, the ascending edge collecting whatever occupies the site it covers. The periodic state of this lattice, with landings directly on edge sites left out, gives the following ascending shares:

| $P$ | Equation (7) | Lattice |
|---|---:|---:|
| 0.5 | 0.5415 | 0.5416 |
| 2 | 0.6565 | 0.6569 |
| 6 | 0.8358 | 0.8366 |

At $P=2$ the largest difference between (5) and the time-averaged lattice density is 0.0002 of the peak density. For the quasi-static parabola it is 0.165 of the peak.

## (d) Where is the density highest, and where does the flux change sign?

*Decide whether these two points coincide.*

**Solution.** At the maximum $x_m$, $n'=0$. Equations (3) and (4) give

$$e^{-Vx_m/D}=\frac{F}{VC}=\frac{1-e^{-P}}P
\quad\Rightarrow\quad
\frac{x_m}L=\frac1P\ln\frac P{1-e^{-P}}. \tag{9}$$

Because $(1-e^{-P})/P=e^{-P/2}\sinh(P/2)/(P/2)>e^{-P/2}$, the maximum lies to the left of the centre. For small $P$,

$$\ln\left(1-\frac P2+\frac{P^2}{6}\right)\simeq-\frac P2+\frac{P^2}{6}-\frac{P^2}{8}=-\frac P2+\frac{P^2}{24},$$

which gives $x_m/L\simeq\tfrac12-P/24$.

For the flux, the steady conservation law is $J'=F$, and $J(0)=-R_a=-fFL$. Integration gives

$$J(x)=F(x-fL), \tag{10}$$

which vanishes at $x=fL$, to the right of the centre. At $P=2$ the maximum is at $0.419L$ and the flux changes sign at $0.657L$.

The points differ because at the density maximum the diffusive flux is zero while the frame contributes $-Vn$, directed to the left. The flux vanishes further right, where diffusion down the falling density balances $-Vn$. This point divides the net flux, not the fates of individual adatoms, which can wander across it.

## (e) How large can the effect be?

*Determine $V$ by mass balance, and relate the excess $f-\tfrac12$ to the mean adatom density. Then let both edges hold a common density $n_e$ instead of zero.*

**Solution.** Let $\Omega$ be the surface area per crystal site. In a time $dt$ a step adds a strip of width $V\,dt$, which needs $V\,dt/\Omega$ atoms per unit length. The step is the ascending edge of the terrace below it and the descending edge of the terrace above it. It receives $R_a$ from the former and $R_d$ from the latter, so

$$\frac V\Omega=R_a+R_d=FL,\qquad V=\Omega FL,\qquad P=\frac{\Omega FL^2}D. \tag{11}$$

Mass balance must also count the atoms that land directly on edge sites, which the lattice in (c) left out. With these included, when the step on a lattice of 60 spacings advances by one site for each atom captured per row, its speed at $P=2$ settles at 1.0000 times $\Omega FL$.

For the second question multiply the steady equation by $x$ and integrate over the terrace, with $n(0)=n(L)=n_e$ and mean density $\bar n$. Integration by parts gives

$$\int_0^L xn''\,dx=Ln'(L)-[n(L)-n(0)]=Ln'(L),$$

$$\int_0^L xn'\,dx=Ln_e-L\bar n.$$

Therefore

$$DLn'(L)+VL(n_e-\bar n)+\frac{FL^2}2=0.$$

The descending edge captures $R_d=J(L)=-Dn'(L)-Vn_e$. Dividing the previous line by $L$,

$$R_d=\frac{FL}2-V\bar n.$$

Integrating $J'=F$ gives $R_a+R_d=J(L)-J(0)=FL$ as before, so (11) still holds and

$$f-\frac12=\frac{V\bar n}{FL}=\Omega\bar n. \tag{12}$$

Within this model the excess share equals the mean adatom coverage.

For $n_e=0$ there is a direct interpretation. In a steady state the number of adatoms equals their arrival rate times their mean residence time $\tau$, so $\bar nL=FL\tau$ and $\tau=\bar n/F$. Equation (12) becomes $f-\tfrac12=V\tau/L$. Adatoms land on average at $L/2$ and have no preferred direction on the crystal. Relative to the steps, their mean position shifts by $-V\tau$ before capture. The final positions are $0$ with probability $f$ and $L$ with probability $1-f$, so $(1-f)L=L/2-V\tau$, which is the same relation.

Since a constant solves the equation without its source, a non-zero $n_e$ merely adds to the profile (5). The excess becomes the value from (7) plus $\Omega n_e$. On the 400-spacing lattice at $P=2$, an edge coverage of 0.05 raises the excess from 0.1569 to 0.2070; the mean coverage in the second case is 0.2069.

Equation (12) also limits the use of (7). Non-interacting adatoms require $\Omega\bar n\ll1$, hence $P/12\ll1$ when $n_e=0$. The cases $P=2$ and $6$ illustrate the mathematics of (1), not a dilute surface. Within the dilute range the asymmetry is a small correction. One crowding effect can be judged simply: if atoms landing on occupied sites are lost, the source becomes $F(1-\Omega n)$. At leading order $n$ is the symmetric parabola, so this loss is the same in both halves. As a share of the captured atoms, the ascending edge keeps the term $P/12$. As a share of all landing atoms, lost ones included, each edge takes $P/24$ less.

The calculation fixes equal terrace widths. It does not decide whether the train is stable: perturbed terraces have time-dependent widths and densities, which (1) excludes.

## (f) What edge barrier would imitate step motion?

*Take steps at rest, and let the last hop down over the descending edge have an additional barrier $E_s$. Find the ascending share, and the barrier that gives a prescribed excess $\varepsilon$.*

**Solution.** Let $a$ be the site spacing and $k=D/a^2$ the hop rate in one direction. The last hop has rate $kr$, with $r=e^{-E_s/k_BT}$. If $j$ atoms per unit time and row cross it, the last terrace site has occupation $j/(kr)$. A normal bond carrying the same $j$ would require an occupation $n_*$ at the edge such that $j=k[j/(kr)-n_*]$, hence

$$n_*=\frac jk\left(\frac1r-1\right).$$

The continuum density at the edge is $n(L)=n_*/a^2$, and the flux per step length is $j/a$. Thus

$$-Dn'(L)=\frac D\ell\,n(L),\qquad \ell=a\left(e^{E_s/k_BT}-1\right). \tag{13}$$

With $V=0$ and $n(0)=0$, the solution of $Dn''+F=0$ is $n=Bx-Fx^2/(2D)$. Condition (13) reads

$$FL-DB=\frac{DBL}\ell-\frac{FL^2}{2\ell}.$$

Multiplying by $\ell$ and collecting terms gives $DB(L+\ell)=FL(\ell+L/2)$. Since $R_a=Dn'(0)=DB$, the excess is

$$\frac{R_a}{FL}-\frac12=\frac{\ell+L/2}{L+\ell}-\frac12=\frac{\ell}{2(L+\ell)}. \tag{14}$$

It vanishes without a barrier and tends to $\tfrac12$ for a high one. Setting it equal to $\varepsilon$ gives $\ell=2L\varepsilon/(1-2\varepsilon)$, and inverting (13),

$$E_s=k_BT\ln\left(1+\frac\ell a\right). \tag{15}$$

## (g) Does the effect matter in practice?

*Estimate it for Ga-limited molecular-beam epitaxy on vicinal GaAs(001), and compare it with what the model omits.*

**Solution.** The following inputs are rough typical values: $T=900$ K ($k_BT=0.07756$ eV), site spacing $a=0.40$ nm, terrace width $L=8.0$ nm, growth rate $\Omega F=0.20$ monolayers/s and diffusion barrier 1.50 eV. With a step height of 0.28 nm the miscut is $2.0^\circ$. The attempt rate for hops in all four directions is taken as $2k_BT/h=3.75\times10^{13}\ \mathrm{s^{-1}}$, with $h$ Planck's constant. Then

$$D=\frac{(0.40)^2}{4}\,(3.75\times10^{13})\,e^{-1.50/0.07756}
\simeq6.0\times10^3\ \mathrm{nm^2/s},$$

$$V=0.20\times8.0=1.6\ \mathrm{nm/s},\qquad
P=\frac{1.6\times8.0}{5.98\times10^3}=2.14\times10^{-3}.$$

The excess is $P/12=1.78\times10^{-4}$: the edges capture 50.018% and 49.982%. By (12) this is also the mean coverage. The residence time is $1.78\times10^{-4}/0.20=8.9\times10^{-4}$ s, during which the step advances only about 0.0014 nm.

Omitted effects and the uncertainty of the diffusion barrier can be judged against these numbers:

- **Edge barrier.** For an assumed $E_s=0.10$ eV, (13) gives $\ell=1.05$ nm and (14) an excess of 0.058, over 300 times that of motion. By (15), a barrier of $5.5\times10^{-4}$ eV already equals the effect of motion.
- **Equilibrium adatoms.** With 0.25 eV per lateral bond, releasing an atom with two such bonds costs 0.50 eV. The edge coverage is then about $e^{-0.50/0.07756}=1.6\times10^{-3}$, nine times the growth-induced mean. On a lattice with the actual 20 spacings per terrace, the total excess becomes $1.9\times10^{-3}$.
- **Discrete sites.** With $n_e=0$, the same lattice gives $1.87\times10^{-4}$, 5% above the continuum value. This difference comes from counting shares among the landings on the 19 interior sites only; referred to all 20 sites, the part due to motion is $1.78\times10^{-4}$, within 0.3% of $P/12$. Both lattice values leave out atoms that land directly on the attachment site beside the ascending step. Counting these for that step adds about $a/(2L)=0.025$ to the excess, even for steps at rest. This is about 140 times the effect of motion, so at this terrace width the continuum excess is not the full capture asymmetry of a discrete surface.
- **Desorption.** A desorption barrier of 2.50 eV, with the same attempt rate and the equilibrium adatoms included, removes about 0.3% of the deposited atoms.
- **Diffusion barrier.** Raising it by 0.10 eV at fixed temperature multiplies $P$ by 3.6. If diffusion is anisotropic, the constant across the steps enters.

Nucleation can be estimated by bond counting. The peak growth-induced coverage, $2.7\times10^{-4}$, added to the equilibrium coverage gives a driving energy per atom

$$\Delta\mu=k_BT\ln\left(1+\frac{2.7\times10^{-4}}{1.59\times10^{-3}}\right)\simeq0.012\ \mathrm{eV}.$$

A square island of $s$ atoms has $4\sqrt s$ broken edge bonds, each costing half the bond energy $E_b$, so its energy is $-s\Delta\mu+2E_b\sqrt s$. The derivative with respect to $\sqrt s$ vanishes at $\sqrt s=E_b/\Delta\mu$, where the energy is $E_b^2/\Delta\mu$. Without edge entropy the critical island is about 8.3 nm wide, with a barrier of 5.2 eV or $67k_BT$. Entropy matters at this temperature: for straight edges of the square-lattice bond model, Onsager's exact result replaces the cost $E_b/2=0.125$ eV per edge site by $E_b/2+k_BT\ln\tanh[E_b/(4k_BT)]\simeq0.094$ eV. The width is proportional to this cost and the barrier to its square, so a square island has a width of about 6.2 nm and a barrier of about $37k_BT$; the rounded equilibrium shape of the same model lowers the barrier to about $30k_BT$. This supports neglecting islands for these parameters within this rough bond model, but the margin is sensitive to the inputs. With a diffusion barrier higher by 0.10 eV, $\Delta\mu$ rises to 0.037 eV and the barrier falls to about $12k_BT$ for the square and $10k_BT$ for the rounded island, and islands can no longer be safely neglected.

By (11), a lower temperature, which reduces $D$, or a higher growth rate would increase $P$. Real surfaces also have reconstructions and an arsenic supply that this one-species model does not describe. Of the effects listed, the edge barrier changes the capture share most: the assumed 0.10 eV would move the ascending share from 50.02% to about 56% in the continuum model, or from 52.5% to 58.0% on the 20-site terrace with landings on the attachment site counted. At these parameters, a capture asymmetry of several percent could not be attributed to step motion within this model. The conclusion rests on the small equilibrium coverage from bond counting, which need not hold on a real reconstructed surface. By (12), step motion alone gives an ascending share of 53% for an edge coverage of 0.03, which corresponds to a release energy of 0.27 eV instead of 0.50 eV.

## Numbers as computed

```
ILLUSTRATION: share of ascending edge (no unit)
P=0.5: formula 0.54149, lattice 0.54159
P=2.0: formula 0.65652, lattice 0.65689
P=6.0: formula 0.83582, lattice 0.83659
P=2 profile misfit / peak: 0.0002
P=2 parabola misfit / peak: 0.1653
P=0.5, edge coverage 0.00:
  excess 0.04159, mean coverage 0.04159
P=2.0, edge coverage 0.00:
  excess 0.15689, mean coverage 0.15687
P=2.0, edge coverage 0.05:
  excess 0.20701, mean coverage 0.20687
Self-driven speed / (Omega F L): 1.0000
P=2 density maximum at x/L = 0.41928
P=2 zero of flux at x/L = 0.65652
EXAMPLE: rough GaAs(001) growth parameters
Temperature 900 K, kT 0.07756 eV
Site spacing 0.40 nm, terrace 8.0 nm
Step height 0.28 nm
Miscut 2.00 degrees
Growth rate 0.20 monolayers/s
Diffusion barrier 1.50 eV
Attempt rate 2kT/h: 3.751e+13 1/s
D = 5.9776e+03 nm^2/s
Step speed V = 1.600 nm/s
P = 2.1413e-03
Peak coverage 2.6766e-04
Excess share = mean coverage 1.7844e-04
Ascending share 0.500178
Descending share 0.499822
EFFECTS LEFT OUT, same parameters
Sites per terrace 20
Excess on discrete lattice 1.8737e-04
Lateral bond energy 0.25 eV
Equilibrium coverage 1.5853e-03
Lattice excess including it 1.8561e-03
Extra edge barrier 0.10 eV
Its attachment length 1.052 nm
Excess from that barrier alone 0.0581
Barrier equal to motion effect 5.518e-04 eV
Desorption barrier 2.50 eV
Desorbed / deposited 3.312e-03
Nucleation driving energy 1.2099e-02 eV
Critical island width 8.26 nm
Nucleation barrier 5.17 eV
Nucleation barrier / kT 66.6
P factor per 0.10 eV in E_diff 3.63
```
